# The bias that maximizes the current difference of a tunnel junction

## The exercise

A magnetic tunnel junction consists of two ferromagnetic electrodes separated by a thin insulating barrier. Its magnetizations can be parallel (P) or antiparallel (AP). At the same dc bias \(V\) the two states carry different currents, \(I_P\) and \(I_{AP}\), and this difference identifies the stored state.

The dc resistance of each state is voltage divided by current, \(R=V/I\), and not the slope of the current–voltage curve. The junction is described by two assumptions:

- The parallel conductance \(G=1/R_P\) does not depend on bias.
- The dc magnetoresistance, referred to the parallel resistance, is
\[
m(V)\equiv\frac{R_{AP}(V)-R_P}{R_P}=\frac{M}{1+(V/V_h)^2},\qquad M>0,\quad V_h>0 .
\]

Temperature is held fixed, and both states are compared at the same junction voltage.

**(a)** Show that for \(V>0\) the difference \(\Delta I=I_P-I_{AP}\) is largest at \(V^*=V_h\sqrt{1+M}\), and find its largest value.

**(b)** How much signal is lost if the bias misses \(V^*\) by 20 percent on the low side?

**(c)** What fraction of its zero-bias value does the relative difference \(\Delta I/I_P\) retain at \(V^*\)?

**(d)** How would \(V^*\) appear in a measurement of the differential conductance \(dI/dV\)?

**(e)** Evaluate the results for \(M=1.25\), \(V_h=0.50\) V, a resistance-area product of 300 Ω µm² and a circular junction 100 nm in diameter.

## Hints

1. Put \(V=V_h\) into the magnetoresistance law to see what \(V_h\) means. It refers to \(m\), whereas the question concerns a current.
2. Write \(R_{AP}\) in terms of \(R_P\) and \(m\), then obtain \(I_{AP}\) from \(V/R_{AP}\). Keep the factor \(1+m\).
3. Clear the nested fraction before differentiating. The dimensionless bias \(x=V/V_h\) shortens the algebra.
4. For (b), measure the bias in units of \(V^*\) and divide \(\Delta I\) by its peak value.
5. For (d), ask what a vanishing derivative of \(I_P-I_{AP}\) says about the two slopes.

## Solution

### (a) The position and height of the maximum

At \(V=V_h\) the law gives \(m=M/2\), so \(V_h\) is the bias at which the magnetoresistance has halved. The definition of \(m\) gives \(R_{AP}=R_P(1+m)\), and therefore
\[
I_P=GV,\qquad I_{AP}=\frac{V}{R_P(1+m)}=\frac{GV}{1+m}.
\]
Subtracting,
\[
\Delta I=GV\left(1-\frac{1}{1+m}\right)=GV\,\frac{m}{1+m}.
\]
With \(x=V/V_h\) and \(m=M/(1+x^2)\), multiply numerator and denominator of the last fraction by \(1+x^2\):
\[
\frac{m}{1+m}=\frac{M}{1+x^2+M}.
\]
The current difference is thus
\[
\Delta I=GV_h\,\frac{Mx}{1+M+x^2}.
\]
At small bias it grows in proportion to \(x\), because both currents grow. At large bias it falls as \(1/x\), because the contrast between the states disappears faster than the current increases.

The quotient rule gives
\[
\frac{d\Delta I}{dx}=GV_hM\,\frac{(1+M+x^2)-x(2x)}{(1+M+x^2)^2}
=GV_hM\,\frac{1+M-x^2}{(1+M+x^2)^2}.
\]
The denominator and the prefactor are positive, so the sign is that of \(1+M-x^2\). The difference rises for \(x<\sqrt{1+M}\) and falls for \(x>\sqrt{1+M}\). This proves that there is one maximum for \(V>0\), that it is the global one, and that it lies at
\[
V^*=V_h\sqrt{1+M}.
\]
At this point \(x^2=1+M\), so the denominator of \(\Delta I\) equals \(2(1+M)\) and
\[
\Delta I_{\max}=GV_h\,\frac{M\sqrt{1+M}}{2(1+M)}=\frac{GV_hM}{2\sqrt{1+M}} .
\]
Since \(\Delta I\) is an odd function of \(V\), its magnitude has an equal maximum at \(-V^*\).

Two limits show the role of \(M\). For \(M\ll1\), the factor \(1+m\) is close to one, \(V^*\) approaches \(V_h\), and the height approaches \(GV_hM/2\). For \(M\gg1\), \(V^*\) approaches \(V_h\sqrt M\) and the height approaches \(GV_h\sqrt M/2\). In the second case the antiparallel current is already small near zero bias, so a moderate loss of \(m\) hardly changes the difference, and it pays to go to higher bias.

The convention for the magnetoresistance matters. Suppose that the same functional form, with amplitude \(M'\) between 0 and 1, described \((R_{AP}-R_P)/R_{AP}\) instead. This ratio equals \(1-I_{AP}/I_P\), so
\[
\Delta I=GV\,\frac{M'}{1+(V/V_h)^2},
\]
and the argument above, with \(1+M\) replaced by 1, puts the peak at \(V_h\). There is no contradiction. For the junction of this exercise the second ratio is
\[
\frac{m}{1+m}=\frac{M/(1+M)}{1+(V/V^*)^2},
\]
whose own half-value bias is \(V^*\). A quoted half-value bias is therefore usable only together with the definition of the ratio to which it belongs.

### (b) The flatness of the peak

Let \(s=V/V^*\), so that \(x=s\sqrt{1+M}\). Then
\[
\Delta I=GV_h\,\frac{Ms\sqrt{1+M}}{(1+M)(1+s^2)}
=\frac{GV_hM}{\sqrt{1+M}}\,\frac{s}{1+s^2}.
\]
Dividing by \(\Delta I_{\max}\) removes all junction parameters:
\[
\frac{\Delta I}{\Delta I_{\max}}=\frac{2s}{1+s^2}.
\]
The fractional loss relative to the peak is
\[
1-\frac{2s}{1+s^2}=\frac{(1-s)^2}{1+s^2}\ge0 .
\]
This confirms the global maximum without calculus. At \(s=0.8\) the loss is \(0.04/1.64\), or 2.4 percent. For small errors the loss is quadratic in the error of the bias, so the setting is not critical within this model.

### (c) The relative difference

From part (a),
\[
\frac{\Delta I}{I_P}=\frac{m}{1+m}=\frac{M}{1+M+x^2}.
\]
Its limit at zero bias is \(M/(1+M)\). At \(V^*\), where \(x^2=1+M\), it is \(M/[2(1+M)]\). The relative difference has fallen to one half.

The magnetoresistance itself has fallen further. At \(V^*\),
\[
m(V^*)=\frac{M}{1+(1+M)}=\frac{M}{2+M},
\]
which is less than \(M/2\) because \(V^*\) lies above \(V_h\).

### (d) The signature in spectroscopy

At the maximum, \(d\Delta I/dV=0\). Since \(\Delta I=I_P-I_{AP}\), this means
\[
\left.\frac{dI_P}{dV}\right|_{V^*}=\left.\frac{dI_{AP}}{dV}\right|_{V^*}=G .
\]
The two differential-conductance curves cross at \(V^*\). Below it the parallel state has the larger slope. Above it the antiparallel state does: its dc conductance is still below \(G\), but the rise of that conductance with bias adds more to the slope than the remaining deficit takes away.

A differential magnetoresistance, defined as \((dI_P/dV)/(dI_{AP}/dV)-1\), therefore changes sign at \(V^*\). The dc magnetoresistance remains positive at every finite bias. The sign change does not mean that the antiparallel state carries more current.

### (e) Numbers

The area is \(\pi(0.100\ \text{µm})^2/4=0.00785\) µm². Dividing the resistance-area product by it gives \(R_P=38.2\) kΩ, or \(G=26.18\) µS. The optimum bias is
\[
V^*=0.50\ \text{V}\times\sqrt{2.25}=0.75\ \text{V},
\]
and the largest difference is
\[
\Delta I_{\max}=\frac{26.18\ \text{µS}\times0.50\ \text{V}\times1.25}{2\times1.5}=5.45\ \text{µA}=5450\ \text{nA}.
\]
The separate currents are 19.63 µA in the parallel state and 14.18 µA in the antiparallel state. The magnetoresistance has dropped from 1.25 to \(1.25/3.25=0.385\), and the relative current difference from 0.556 to 0.278.

At \(V_h\) the difference is 5.03 µA, already 92 percent of the maximum. At a low read bias of 0.10 V it is 1.43 µA. Going from there to \(V^*\) multiplies the signal by 3.8, although the bias rises by a factor of 7.5.

The antiparallel differential conductance is 24.23 µS at \(0.8V^*\), 26.18 µS at \(V^*\) and 27.25 µS at \(1.2V^*\). It passes through the constant parallel value of 26.18 µS at \(V^*\), as part (d) requires.

### How far the model can be trusted

The parameters are round values in the rough regime of CoFeB/MgO/CoFeB junctions at 300 K. The resistance-area product is well above that of memory cells written by spin torque, for which ten Ω µm² or less is a rough guide. It suits a junction switched by a magnetic field. The neglected effects are estimated here one at a time.

**Breakdown.** For a barrier 1.5 nm thick, 0.75 V corresponds to 5 MV/cm, half of a rough breakdown field of 10 MV/cm. Breakdown also depends on the time under stress, so this ratio does not guarantee a long life.

**Spin torque.** The parallel current density is 0.25 MA/cm², below a rough switching threshold of 3 MA/cm². At the same bias but 10 Ω µm², it would be 30 times larger, or 7.5 MA/cm², and reading could switch the state.

**Self-heating.** The parallel state dissipates 14.7 µW. If all this heat had to spread from the junction disc into an oxide half-space of conductivity 1.4 W/(m K), the temperature rise would be 53 K for a disc of uniform temperature, and 67 K at the centre of a uniformly heated one. Both values are pessimistic, since metal electrodes also carry heat away. The lower one is used here. With a rough loss of 0.15 percent of \(M\) per kelvin, applied to both states using the parallel-state power, the peak moves down to 0.67 V and its height to 5.18 µA.

**Parallel conductance.** The assumption of constant \(G\) has the largest effect on the peak position among these estimates. A WKB tunnelling calculation for a trapezoidal barrier, with a height of 3.0 eV and an effective mass of 0.15 electron masses, gives a parallel conductance 7.1 percent higher at 0.75 V than near zero bias. With the magnetoresistance law unchanged, the peak moves up to 0.93 V and its height to 5.9 µA. It is now only a local maximum: the difference dips to 5.7 µA near 1.6 V and passes the peak value again near 2.1 V. These values depend on the WKB approximation, which omits the matching of the electron waves at the barrier faces. With exact transmission through the same barrier and free-electron electrodes, and with the wave function and its slope divided by the local mass kept continuous at the faces, the rise is about 8 to 10 percent for Fermi energies from 11 down to 5 eV. A shallow local peak then lies near 1.0 V for 11 and 8 eV, followed by a dip of 2 percent or less, while for 5 eV the difference rises without a peak from 0.3 to 2.2 V. The matching rule matters: if the slope itself is kept continuous, the rise is only about 3.5 to 4 percent and the peak lies near 0.82 V, a shift no larger than that from self-heating. Only the relative rise is used here. The absolute resistance-area product of 290 Ω µm² in the output applies the mass of 0.15 to motion across the barrier and the free electron mass to motion along it. With 0.15 in all directions and transverse momentum conserved, the WKB value would be about 1900 Ω µm², so the closeness of 290 to the assumed 300 does not support the barrier parameters. Nor does this barrier represent the band structure of MgO. The estimate shows the sensitivity and does not predict a particular device.

In the WKB calculation, thermal smearing raises the low-bias conductance by 0.3 percent between 10 K and 300 K. The temperature dependence of \(M\) and \(V_h\) is a separate matter, so both must be measured at the temperature of use.

The bias \(V^*\) maximizes the current difference at equal voltage, which does not make it the best read bias overall. Noise, power, read disturbance and barrier lifetime can all favour a lower read bias.

## Variation 1: a fixed current instead of a fixed voltage

**Question.** The same current \(I\) is now sent through either state, and the voltages are compared. Which current gives the largest \(V_{AP}-V_P\)?

**Solution.** The parallel voltage is \(V_P=IR_P\). In the antiparallel state the magnetoresistance must be taken at the voltage actually present, \(V_{AP}\), so
\[
I=\frac{V_{AP}}{R_P[1+m(V_{AP})]} .
\]
Multiplying by \(R_P\) gives \(V_P=V_{AP}/(1+m)\), and hence
\[
V_{AP}-V_P=V_{AP}\,\frac{m(V_{AP})}{1+m(V_{AP})}=R_P\,\Delta I(V_{AP}).
\]
This is the function already maximized, now evaluated at the antiparallel voltage. It remains to show that each current belongs to one value of \(V_{AP}\). With \(x=V_{AP}/V_h\) and \(a=1+M\),
\[
I=GV_h\,\frac{x(1+x^2)}{a+x^2}.
\]
The numerator of \(dI/dx\), apart from the positive factor \(GV_h\), is
\[
(1+3x^2)(a+x^2)-2x^2(1+x^2)=a+(3a-1)x^2+x^4 .
\]
Since \(a>1\), every term is positive or zero and the sum is positive. The current therefore rises steadily with \(V_{AP}\), and scanning the current scans \(V_{AP}\) once.

The largest voltage difference occurs when \(V_{AP}=V^*\). The required current is the antiparallel current at that bias, 14.18 µA in the example. The parallel voltage is then \(14.18\ \text{µA}\times38.20\ \text{kΩ}=0.542\) V, and the difference is 0.208 V. Setting the parallel voltage to \(V^*\) would require 19.63 µA and would give a voltage difference 2.8 percent below the largest one.

## Variation 2: a parallel conductance that rises with bias

**Question.** Let the parallel current be \(I_P=GV(1+us^2)\), where \(s=V/V^*\) and \(V^*\) still denotes \(V_h\sqrt{1+M}\). The number \(u\ge0\) is the fractional rise of the parallel conductance at \(V^*\). The law for \(m(V)\) is unchanged. For which \(u\) does a peak survive?

**Solution.** The relation \(\Delta I=I_Pm/(1+m)\) still holds. Apart from a positive constant,
\[
\Delta I\propto f(s)=\frac{s(1+us^2)}{1+s^2}.
\]
The numerator of \(f'(s)\) is
\[
(1+3us^2)(1+s^2)-2s^2(1+us^2)=1+(3u-1)s^2+us^4 .
\]
With \(y=s^2\), stationary points obey
\[
uy^2+(3u-1)y+1=0 .
\]
The discriminant is
\[
(3u-1)^2-4u=9u^2-10u+1=(1-u)(1-9u).
\]
For \(1/9<u<1\) it is negative and there is no stationary point. For \(u\ge1\) the roots are real, but their product \(1/u\) is positive and their sum \((1-3u)/u\) is negative, so no root has \(y>0\). At \(u=1/9\) the two roots merge at \(y=3\), where the curve is momentarily level but continues to rise.

For \(0<u<1/9\) both roots are positive. Since \(f'\) is positive at \(s=0\), the smaller root is the maximum:
\[
y_{\max}=\frac{1-3u-\sqrt{(1-u)(1-9u)}}{2u}.
\]
The larger root is a minimum, after which the difference grows again if the quadratic law is extended that far. The peak is then a local maximum, no longer a global one.

For small \(u\), the square root is \(1-5u-8u^2\) to second order. The numerator becomes \(2u+8u^2\), so \(y_{\max}\approx1+4u\) and the peak bias is approximately \(V^*(1+2u)\). The limit \(u\to0\) recovers the original result.

A rise of 11.1 percent at \(V^*\) is thus enough to remove the peak under this quadratic law. For \(u=0.071\), the WKB rise found above, the full formula gives \(y_{\max}\approx1.46\) and a peak near \(0.75\ \text{V}\times1.21=0.91\) V. The WKB curve itself peaks at 0.93 V, because its rise is not purely quadratic. The parallel current–voltage curve should therefore be measured before \(V_h\sqrt{1+M}\) is used to locate the peak of a real junction.

The numerical output below lists the main values.

## Values computed for the example and the checks

```
Zero-bias magnetoresistance M = 1.25
Half-value bias Vh = 0.50 V
Resistance-area product = 300 ohm um2
Diameter = 100 nm
Barrier thickness = 1.5 nm
Temperature = 300 K
Junction area = 0.00785 um2
Parallel resistance = 38.20 kohm
Parallel conductance = 26.18 uS
Optimum bias V* = 0.7500 V
Parallel current at V* = 19.63 uA
Antiparallel current at V* = 14.18 uA
Largest current difference = 5.454 uA
Same in nA = 5454 nA
Magnetoresistance at V* = 0.3846
Difference / parallel current at V* = 0.2778
Same ratio at zero bias = 0.5556
Difference at V = Vh: 5.035 uA
Low read bias = 0.10 V
Difference at low read bias = 1.429 uA
Signal gain of V* over low bias = 3.82
Signal lost at 0.8 V* = 2.44 %
AP differential conductance at 0.8 V* = 24.23 uS
AP differential conductance at 1.0 V* = 26.18 uS
AP differential conductance at 1.2 V* = 27.25 uS
Fixed current for largest voltage difference = 14.18 uA
AP voltage at that current = 0.7500 V
Largest voltage difference = 208.3 mV
Peak bias, other convention (M = 0.5) = 0.5000 V
Barrier field at V* = 5.00 MV/cm
Rough breakdown field = 10 MV/cm
Parallel current density at V* = 0.250 MA/cm2
Rough spin-torque threshold = 3 MA/cm2
WKB barrier height = 3.0 eV
WKB effective mass = 0.15 electron masses
WKB resistance-area product = 290 ohm um2
WKB thickness per decade of resistance = 0.30 nm
WKB rise of parallel conductance at V* = 7.1 %
Largest rise that keeps a peak = 11.1 %
Peak bias with WKB rise = 0.927 V
Peak difference with WKB rise = 5.92 uA
WKB conductance gain, 10 K to 300 K = 0.30 %
Oxide thermal conductivity, rough = 1.4 W/(m K)
Dissipated power at V* = 14.7 uW
Pessimistic self-heating at V* = 53 K
Rough loss of M per kelvin = 0.15 %
Peak bias with self-heating = 0.670 V
Peak difference with self-heating = 5.18 uA
```
